# Ground-level rise when an InGaAs film loses one monolayer

## The estimate from dimensions

An electron confined between two impenetrable walls, with no other potential, has three quantities from which an energy can be built: $\hbar$, its effective mass $m$ and the wall separation $L$. The one combination with the dimension of energy is $\hbar^2/(mL^2)$, so the ground level must have the form

$$E_1=C\,\frac{\hbar^2}{mL^2},$$

where $C$ is a pure number. Whatever $C$ is, the level varies as $L^{-2}$. A small fractional reduction of the width therefore gives twice that fractional increase of the energy. If a thickness $d$ is removed,

$$\frac{\Delta E}{E_1}\approx\frac{2d}{L}.$$

The number $C$ follows from the lowest standing wave. Half a wavelength fits between the walls, so the wave number is $k=\pi/L$, and the kinetic energy $\hbar^2k^2/(2m)$ gives $C=\pi^2/2$.

Take $L=5$ nm, $d=0.29$ nm and $m=0.043\,m_0$, with $m_0$ the free-electron mass. Nanometres and electronvolts are the natural units here, and $\hbar^2/(2m_0)=0.0381$ eV nm². Then

$$E_1=\frac{\pi^2\times0.0381}{0.043\times5^2}\ \text{eV}=0.350\ \text{eV},$$

$$\frac dL=\frac{0.29}{5}=0.058,\qquad
\Delta E\approx2\times0.058\times0.350\ \text{eV}=41\ \text{meV}.$$

The rise is thus about 40 meV, or $6.5\times10^{-21}$ J. This value belongs to a hard-wall film with a parabolic band. In a film clad by a real oxide, the wave enters the oxide and the band is not parabolic; the estimates below show that each effect, taken alone, reduces the hard-wall rise substantially. Once the finite oxide barrier is included, the band shape lowers the rise only a little further.

## The hard-wall level

Let $x$ run across the film from one face at $x=0$ to the other at $x=L$. The mass is isotropic and stays fixed when the film is thinned. The potential inside is constant and is taken as the zero of energy. Motion parallel to the film adds $\hbar^2k_\parallel^2/(2m)$, which does not depend on $L$, so it is enough to set $k_\parallel=0$. The envelope function obeys

$$-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0.$$

The energy must be positive. Multiplying by $\psi$, taken real, and integrating by parts gives

$$E\int_0^L\psi^2dx=\frac{\hbar^2}{2m}\int_0^L(\psi')^2dx,$$

because the boundary term contains $\psi$ at the walls and vanishes. The right side is zero only for constant $\psi$, which the walls would force to be zero everywhere.

With $k^2=2mE/\hbar^2$, the general solution is $A\sin kx+B\cos kx$. The wall at $x=0$ requires $B=0$. The wall at $x=L$ then requires $\sin kL=0$, hence $kL=n\pi$ with $n=1,2,\ldots$. The lowest level has $n=1$:

$$E_1(L)=\frac{\pi^2\hbar^2}{2mL^2}.$$

Differentiating at fixed $m$,

$$\frac{dE_1}{dL}=-2\,\frac{\pi^2\hbar^2}{2mL^3}=-\frac{2E_1}{L}.$$

Removing the layer changes the width by $\delta L=-d$. The two minus signs cancel:

$$\Delta E^{(1)}=\frac{dE_1}{dL}(-d)=\frac{2E_1d}{L}.$$

For the 5 nm film the slope is $-0.140$ eV/nm. Multiplication by $-0.29$ nm returns 41 meV.

## The same slope as a force on the wall

The slope can also be found without knowing how the level depends on width. This shows where the energy comes from. Normalize the real ground state to $\int_0^L\psi^2dx=1$, and let $\chi=\partial\psi/\partial L$ at fixed $x$. Differentiating the wave equation with respect to $L$ gives

$$-\frac{\hbar^2}{2m}\chi''=E_1\chi+\frac{dE_1}{dL}\psi.$$

Multiply this by $\psi$, multiply the original equation by $\chi$, subtract, and integrate. The terms in $E_1$ cancel, and

$$\frac{dE_1}{dL}=-\frac{\hbar^2}{2m}\int_0^L(\psi\chi''-\chi\psi'')dx
=-\frac{\hbar^2}{2m}\Big[\psi\chi'-\chi\psi'\Big]_0^L.$$

The function $\psi$ vanishes at both walls, and $\chi(0)=0$ because the wall at $x=0$ stays in place. At the moving wall, $\psi(L;L)=0$ holds for every $L$. Its total derivative is $\psi'(L)+\chi(L)=0$, so $\chi(L)=-\psi'(L)$. Therefore

$$\frac{dE_1}{dL}=-\frac{\hbar^2}{2m}[\psi'(L)]^2.$$

For $\psi=\sqrt{2/L}\,\sin(\pi x/L)$, the squared slope at the wall is $2\pi^2/L^3$. The result is $-\pi^2\hbar^2/(mL^3)=-2E_1/L$, as before. The electron pushes outward on the wall, and moving the wall inward does work against that push. This formula relies on the wave vanishing at the wall. For a softer wall, which the wave enters, this expression no longer holds; the level then follows from the matching conditions used below.

## How good the first-order answer is

Write $x_d=d/L$. Within the hard-wall model the full rise is

$$\Delta E=E_1\left[\frac1{(1-x_d)^2}-1\right]
=E_1\,\frac{2x_d-x_d^2}{(1-x_d)^2}.$$

Division by the first-order rise $2x_dE_1$ gives

$$\frac{\Delta E}{\Delta E^{(1)}}=\frac{1-x_d/2}{(1-x_d)^2}
=1+\frac32x_d+\cdots.$$

The next term in the energy is $3x_d^2E_1=3.5$ meV. The expansion $(1-x_d)^{-2}=1+2x_d+3x_d^2+\cdots$ has positive coefficients throughout, so the first-order value lies below the full one.

Here the ratio is $0.971/0.942^2=1.094$. The level goes from 0.350 to 0.394 eV, a rise of 44.4 meV, which is 9% above the first-order value. As an independent check, the wave equation was discretized with a spacing of 0.005 nm and solved for widths of 5 and 4.71 nm. The difference between the two lowest eigenvalues was also 44.4 meV.

The first-order rise for a fixed layer thickness varies as $L^{-3}$. For a 10 nm film it would be $41/8\approx5$ meV. For a 3 nm film the same formula gives $41\times(5/3)^3\approx190$ meV, but there $E_1$ is about 0.97 eV. That exceeds the rough band gap of 0.74 eV, and a parabolic band can no longer be trusted. Already at 5 nm the level is nearly half the gap, so the band shape has to be examined.

## Correction for the band shape

The simplest description of a light conduction band couples it to one valence band, a gap $E_g$ below. With energies measured from the conduction-band edge, the matrix is

$$\begin{pmatrix}0&c\\c&-E_g\end{pmatrix},\qquad
c^2=E_gW,\qquad W=\frac{\hbar^2k^2}{2m}.$$

Its eigenvalues satisfy $E(E+E_g)=c^2$. Dividing by $E_g$,

$$E\left(1+\frac E{E_g}\right)=W.$$

The choice of $c$ ensures that $E\to W$ for small $k$, so $m$ is the band-edge mass. At higher energy the level lies below the parabola. The positive root is

$$E=\frac{E_g}2\left[\sqrt{1+\frac{4W}{E_g}}-1\right].$$

If the conduction-band part of the wave vanishes at both walls, then $k=\pi/L$ still holds and $W$ is the parabolic level, 0.350 eV. The root is $E=0.259$ eV. For the slope, differentiate the relation between $E$ and $W$:

$$\left(1+\frac{2E}{E_g}\right)dE=dW.$$

The first-order rise is thus reduced by the factor $1+2(0.259)/0.74=1.70$, from 41 to 24 meV. The full difference between the two widths in this model is 26 meV. Band shape alone removes about two fifths of the hard-wall rise.

## Correction for a finite oxide barrier

Now let the oxide be a barrier of height $V$ and effective mass $m_b$, extending far on both sides. Return first to a parabolic film band. Measure $z$ from the mid-plane, so that the ground state is even:

$$\psi=\cos kz\quad(|z|<L/2),\qquad
\psi\propto e^{-\kappa(|z|-L/2)}\quad(|z|>L/2),$$

$$k^2=\frac{2mE}{\hbar^2},\qquad
\kappa^2=\frac{2m_b(V-E)}{\hbar^2}.$$

When the mass depends on position, the kinetic term is $-(\hbar^2/2)(\psi'/m)'$. Integrating the wave equation across an infinitely thin interval at the interface shows that $\psi'/m$ is continuous, along with $\psi$. Dividing one condition by the other at $z=L/2$ gives

$$\frac km\tan\frac{kL}2=\frac\kappa{m_b}
\quad\Longrightarrow\quad
\frac{kL}2=\arctan\frac{m\kappa}{m_bk}.$$

The ground state has $0<kL/2<\pi/2$. For $V\to\infty$ the arctangent tends to $\pi/2$, and the hard-wall result $kL=\pi$ returns.

To see the size of the change, use $\arctan y=\pi/2-\arctan(1/y)$ for positive $y$:

$$\frac{kL}2=\frac\pi2-\arctan(k\ell),\qquad
\ell=\frac{m_b}{m\kappa}.$$

If $k\ell$ is small, $\arctan(k\ell)\approx k\ell$ and $k(L+2\ell)\approx\pi$. The film then acts like a hard-wall film widened by $\ell$ on each side. This length is found by extending the inner wave in a straight line to zero. It differs from the decay length $1/\kappa$ by the mass ratio $m_b/m$.

For an Al₂O₃-like barrier take the rough values $V=2.3$ eV and $m_b=0.20\,m_0$. The decay length is 0.30 nm, about one monolayer, yet

$$\ell=\frac{0.20}{0.043}\times0.298\ \text{nm}=1.4\ \text{nm}.$$

The effective width is $5+2\times1.4\approx7.8$ nm, and the level is roughly $0.350\times(5/7.8)^2\approx0.14$ eV. Solving the matching condition without expanding the arctangent gives 0.155 eV. The monolayer rise in that full solution is 13 meV, less than a third of the hard-wall value.

A barrier of more than 2 eV is therefore not hard for this electron. The criterion is $k\ell\ll1$, not $V\gg E$ alone, and the heavy oxide mass works against it. Since $\kappa\propto\sqrt{m_b}$ at fixed energy, $\ell\propto\sqrt{m_b}/m$. A lighter oxide mass lets the wave reach deeper, but it shortens $\ell$ and raises the level. If the oxide is given the film's mass, $0.043\,m_0$, with the same barrier, the level becomes 0.223 eV and the rise 22 meV. The answer depends strongly on how the interface is described.

Both corrections can be combined by replacing $m$ in the film with $m(1+E/E_g)$, in the wave number and in the matching condition. With $m_b=0.20\,m_0$ the level is 0.144 eV and the rise 12 meV. The barrier data are rough: for heights from 1.8 to 2.8 eV and oxide masses from 0.10 to $0.40\,m_0$, the rise ranges from about 8 to 15 meV. The reductions do not simply multiply. Leakage has already lowered the level, so $E/E_g$ is smaller, and the heavier film mass shortens $\ell$.

## Correction for a gate field

A gate tilts the potential across the film. Return to hard walls and a parabolic band, and add $eFz$, which is zero at the mid-plane. The first-order shift vanishes because the ground-state density is even and $z$ is odd. For the second order, let $u=\pi z/L$ and divide the Hamiltonian by $E_1$:

$$h=-\frac{d^2}{du^2}+\lambda u,\qquad
\lambda=\frac{eFL}{\pi E_1},\qquad |u|<\frac\pi2.$$

The unperturbed state is $\cos u$ with eigenvalue 1. Writing the wave as $\cos u+\lambda f$, the terms linear in $\lambda$ give $f''+f=u\cos u$ with $f(\pm\pi/2)=0$. The odd solution is

$$f=\frac{u^2\sin u+u\cos u}4-\frac{\pi^2}{16}\sin u.$$

Direct differentiation confirms it: $u^2\sin u$ contributes $2\sin u+4u\cos u$ to $f''+f$ before division by 4, $u\cos u$ contributes $-2\sin u$, and the last term contributes nothing. The second-order coefficient is the projection of $uf$ on $\cos u$, divided by $\int\cos^2u\,du=\pi/2$. The integrals needed, over $|u|<\pi/2$, follow by repeated integration by parts:

$$\int u\sin u\cos u\,du=\frac\pi4,\qquad
\int u^2\cos^2u\,du=\frac{\pi^3}{24}-\frac\pi4,$$

$$\int u^3\sin u\cos u\,du=\frac{\pi^3}{16}-\frac{3\pi}8.$$

Combining them with the weights $\tfrac14$, $\tfrac14$ and $-\pi^2/16$,

$$\frac2\pi\int uf\cos u\,du
=\frac2\pi\left(\frac{\pi^3}{96}-\frac{5\pi}{32}\right)
=-\frac{15-\pi^2}{48}.$$

Multiplication by $\lambda^2E_1$ restores the units:

$$\Delta E_F=-\frac{15-\pi^2}{48\pi^2}\,\frac{(eFL)^2}{E_1}.$$

For $F=0.5$ MV/cm the potential energy changes by 0.25 eV across the film, and the shift is $-1.9$ meV. Since $E_1\propto L^{-2}$, the shift varies as $L^4$ at fixed field. The thinner film is lowered less, and the full hard-wall rise increases slightly, from 44.4 to 44.8 meV. The small size of the shift belongs to the hard walls. With the finite oxide barrier above, the wave is wider and responds more strongly to the tilt, so the shift is about four times larger, near $-7.5$ meV. The field then adds a little over 1 meV to the monolayer rise, which goes from 13 to about 14.5 meV for the parabolic film and from 12 to about 13 meV for the two-band film.

This uses the mid-plane as the reference. If energies are measured from the potential at one face, the mid-plane itself moves by $d/2$ relative to that face. This adds an electrostatic term of magnitude $eFd/2\approx7$ meV, with a sign set by the choice of face.

## Comparison with a real gate stack

The example resembles a (001) In₀.₅₃Ga₀.₄₇As channel between Al₂O₃ layers at 300 K. The mass is typical of the band edge of this alloy, and 0.29 nm is about half its cubic lattice constant, the thickness of one monolayer, which consists of one plane of In and Ga atoms and one plane of As atoms. The gap, barrier, oxide mass and permittivities are rough typical values. The assumption that fails most severely is the hard wall: with the heavier oxide mass it takes the full rise from 44 to 13 meV, and the two-band film lowers it further to 12 meV. These are model estimates, not measurements. They also treat the removal of a discrete monolayer as a continuous change of width, and they leave out strain, interface bonding and roughness.

Temperature does not enter the hard-wall formula at fixed mass, but it sets a scale for the consequences. At 300 K, $k_BT=26$ meV. The first-order hard-wall rise is $1.6\,k_BT$, while the 12 meV estimate, or 13 meV with the gate field, is about half of $k_BT$.

Filling of the band matters more. With a film permittivity of 14, a field of 0.5 MV/cm at one face, falling to zero across the film, corresponds to $3.9\times10^{12}$ electrons per cm². In a parabolic band at zero temperature they fill 0.215 eV above the ground level, so the electron gas is degenerate. The uniform tilt used above is then only a stand-in for the curved potential that these electrons produce. The second hard-wall level lies 1.05 eV above the first and stays empty. With the finite oxide barrier and the two-band film this spacing shrinks to about 0.35 eV, which still leaves the second level above the filled states at zero temperature.

In the parabolic hard-wall film the L valleys are closer than the second level, and their mass depends on direction. Each valley points along a $\langle111\rangle$ axis, so its confinement mass $m_z$ across a (001) film follows from the longitudinal mass $m_l$ and the transverse mass $m_t$:

$$\frac1{m_z}=\frac1{3m_l}+\frac2{3m_t}.$$

Hence $m_z<\tfrac32m_t$. With a rough $m_t$ of 0.06 to $0.075\,m_0$, the confinement mass is near $0.10\,m_0$. For a rough offset of 0.50 eV, the hard-wall L level is then about 0.65 eV, and 0.67 eV after thinning. The filled states of the main valley reach $0.350+0.215=0.565$ eV, and 0.609 eV after thinning at the same density. Both lie below the L level, so no electrons transfer at zero temperature for these values. At 300 K the margins are only a few $k_BT$, and some electrons do occupy the L valleys; their number depends strongly on the rough offset. An L-valley confinement mass of $0.20\,m_0$ would be too heavy for this direction. It would put the L level at 0.575 eV and wrongly suggest a transfer after thinning.

Softer walls widen the margin. With the finite oxide barrier and a parabolic film band, the filled states reach only $0.155+0.215=0.370$ eV, whereas in a film with a flat potential the L level cannot lie below its own band edge at 0.50 eV. The margin is at least 0.13 eV, about $5\,k_BT$, so few electrons occupy the L valleys in that case.

The oxide is not near breakdown in this estimate. Its field is $0.5\times14/9=0.78$ MV/cm, below the several MV/cm at which good Al₂O₃ films roughly break down. For a flat 4 nm barrier the tunnelling factor $e^{-2\kappa t}$, with $t$ the oxide thickness, is about $2\times10^{-12}$. Escape through the oxide is therefore negligible for the position of the level, although the finite barrier and the change of mass at the interface shift that position greatly.

## Numbers as computed

```
film width L: 5.00 nm
removed monolayer d: 0.29 nm
remaining width: 4.71 nm
effective mass: 0.043 m0
hbar^2/(2 m0): 0.038100 eV nm^2
ratio d/L: 0.0580
hard-wall E1 at L: 0.3498 eV
hard-wall E1 after thinning: 0.3942 eV
slope dE1/dL, grid: -0.1399 eV/nm
first-order rise: 40.58 meV
first-order rise: 6.501 zJ
second-order term: 3.53 meV
full hard-wall rise, formula: 44.40 meV
full hard-wall rise, grid: 44.40 meV
full/first-order rise: 1.0943
rough band gap: 0.74 eV
two-band hard-wall level: 0.2591 eV
two-band hard-wall rise: 25.59 meV
rough oxide barrier: 2.30 eV
rough oxide mass: 0.20 m0
finite wall, oxide mass, level: 0.1550 eV
finite wall, oxide mass, rise: 13.26 meV
finite wall, film mass in oxide, level: 0.2230 eV
finite wall, film mass in oxide, rise: 22.00 meV
finite wall + two-band film, level: 0.1436 eV
finite wall + two-band film, rise: 11.86 meV
gate field in film: 0.50 MV/cm
potential drop across film: 0.250 V
field shift of level, grid: -1.93 meV
field shift, second order: -1.93 meV
hard-wall rise with field: 44.81 meV
temperature: 300 K
thermal energy kT: 25.85 meV
first-order rise/kT: 1.57
rough permittivities, film and oxide: 14, 9
sheet density for this field: 3.87e+12 cm^-2
parabolic band filling at 0 K: 0.215 eV
second minus first level, hard wall: 1.049 eV
rough L-valley offset: 0.50 eV
rough L-valley confinement mass: 0.20 m0
L-valley level at L: 0.575 eV
L-valley level after thinning: 0.585 eV
oxide field: 0.78 MV/cm
oxide thickness: 4.0 nm
wave decay length in oxide: 0.298 nm
tunnelling factor, flat barrier: 2.2e-12
```
